# Corner charges of an open Benalcazar–Bernevig–Hughes square without bulk polarisation: a program that tests the result

```python
"""
Corner charge of an open Benalcazar-Bernevig-Hughes square at half filling.

Result under test: for lam > gamma and a weak checkerboard potential delta,
whole-cell quadrants carry charges that tend to +e/2, -e/2, +e/2, -e/2,
while the bulk polarisation is zero. For an infinite square
  Q/e = 1/2 { nu^2 sgn(delta) - 2 nu delta <phi'/sqrt(E^2+delta^2)>
              + delta <<phi' phi'/sqrt(E^2+E'^2+delta^2)>> },
where <> is the average over k, d(k) = gamma + lam exp(ik), E = |d|,
phi = arg d and nu = <phi'> is the winding number.

gamma, lam : hoppings inside and between cells; delta : on-site term
n          : cells per side; energies in units of the larger hopping
Charges are in units of e > 0; each site has background charge +1/2.
"""
import numpy as np
from scipy.constants import elementary_charge


def build_square(n, gamma, lam, delta, periodic=False):
    """Hamiltonian from explicit bonds, with flux pi in each plaquette."""
    size = 2 * n
    ham = np.zeros((size * size, size * size))
    for x in range(size):
        for y in range(size):
            i = x * size + y
            ham[i, i] = delta * (-1) ** (x + y)
            for dx, dy in ((1, 0), (0, 1)):
                along = x if dx else y
                if along == size - 1 and not periodic:
                    continue
                hop = gamma if along % 2 == 0 else lam
                if dy:
                    hop *= (-1) ** x
                j = ((x + dx) % size) * size + (y + dy) % size
                ham[i, j] += hop
                ham[j, i] += hop
    return ham


def cell_charges(vectors, n, filled):
    density = np.sum(vectors[:, :filled] ** 2, axis=1)
    return (0.5 - density).reshape(n, 2, n, 2).sum(axis=(1, 3))


def quadrants(cells):
    h = len(cells) // 2
    return np.array([[cells[:h, :h].sum(), cells[:h, h:].sum()],
                     [cells[h:, :h].sum(), cells[h:, h:].sum()]])


def solve_square(n, gamma, lam, delta):
    levels, vectors = np.linalg.eigh(build_square(n, gamma, lam, delta))
    return levels, vectors, cell_charges(vectors, n, 2 * n * n)


def solve_chain(n, gamma, lam):
    hops = np.array([gamma if j % 2 == 0 else lam for j in range(2 * n - 1)])
    return np.linalg.eigh(np.diag(hops, 1) + np.diag(hops, -1))


def phase_slope(gamma, lam, nk=400):
    k = 2 * np.pi * np.arange(nk) / nk
    d = gamma + lam * np.exp(1j * k)
    return np.imag(1j * lam * np.exp(1j * k) / d), np.abs(d)


def corner_formula(gamma, lam, delta):
    slope, energy = phase_slope(gamma, lam)
    nu = np.mean(slope)
    single = np.mean(slope / np.sqrt(energy**2 + delta**2))
    root = np.sqrt(energy[:, None]**2 + energy[None, :]**2 + delta**2)
    double = np.mean(np.outer(slope, slope) / root)
    return 0.5 * (nu**2 * np.sign(delta) - 2 * nu * delta * single
                  + delta * double)


SX = np.array([[0, 1], [1, 0]], dtype=complex)
SZ = np.diag([1.0, -1.0]).astype(complex)
ONE = np.eye(2)


def bloch_chain(k, gamma, lam):
    d = gamma + lam * np.exp(1j * k)
    return np.array([[0, np.conj(d)], [d, 0]])


def bloch_square(kx, ky, gamma, lam, delta):
    return (np.kron(bloch_chain(kx, gamma, lam), ONE)
            + np.kron(SZ, bloch_chain(ky, gamma, lam))
            + delta * np.kron(SZ, SZ))


def wilson_loop(bloch, filled, nk=60):
    """Return the total Wannier phase and the separate centres, in cells."""
    states = [np.linalg.eigh(bloch(2 * np.pi * j / nk))[1][:, :filled]
              for j in range(nk)]
    loop = np.eye(filled, dtype=complex)
    for j in range(nk):
        loop = loop @ (states[j].conj().T @ states[(j + 1) % nk])
    total = np.angle(np.linalg.det(loop)) / (2 * np.pi)
    centres = np.sort(np.angle(np.linalg.eigvals(loop)) / (2 * np.pi))
    return total, centres


n, gamma, lam, delta = 12, 0.25, 1.0, 0.01
ratio = gamma / lam
levels, vectors, cells = solve_square(n, gamma, lam, delta)
quads = quadrants(cells)
half = 2 * n * n

# Spectrum: the square of the Hamiltonian separates into two chains.
chain_e, chain_v = solve_chain(n, gamma, lam)
radii = np.sqrt(chain_e[:, None]**2 + chain_e[None, :]**2 + delta**2)
assert np.allclose(np.sort(np.abs(levels)), np.sort(radii.ravel()), atol=1e-10)
assert np.sum(np.abs(levels) < 0.5 * (lam - gamma)) == 4
edge_level = levels[half + 2]
edge_bottom = np.sqrt((lam - gamma)**2 + delta**2)
assert edge_bottom < edge_level < 1.05 * edge_bottom

# Bulk bands: same lattice in real space and in Bloch form; then the gap.
m = 4
ring = np.linalg.eigvalsh(build_square(m, gamma, lam, delta, True))
ks = 2 * np.pi * np.arange(m) / m
bands = np.array([np.linalg.eigvalsh(bloch_square(a, b, gamma, lam, delta))
                  for a in ks for b in ks])
assert np.allclose(ring, np.sort(bands.ravel()), atol=1e-10)
fine = 2 * np.pi * np.arange(40) / 40
bulk_bottom = min(np.linalg.eigvalsh(
    bloch_square(a, b, gamma, lam, delta))[2] for a in fine for b in fine)
assert abs(bulk_bottom - np.sqrt(2 * (lam - gamma)**2 + delta**2)) < 1e-10

# Twofold rotation and bulk polarisation along both axes.
rotation = np.kron(SX, SZ @ SX)
before = bloch_square(0.7, -1.9, gamma, lam, delta)
after = bloch_square(-0.7, 1.9, gamma, lam, delta)
assert np.allclose(rotation @ before @ rotation.conj().T, after)
worst_phase = 0.0
for q in 2 * np.pi * np.arange(12) / 12:
    px, _ = wilson_loop(lambda k: bloch_square(k, q, gamma, lam, delta), 2)
    py, _ = wilson_loop(lambda k: bloch_square(q, k, gamma, lam, delta), 2)
    worst_phase = max(worst_phase, abs(px), abs(py))
assert worst_phase < 1e-10
_, centres = wilson_loop(
    lambda k: bloch_square(k, 0.0, gamma, lam, delta), 2)
chain_phase, _ = wilson_loop(lambda k: bloch_chain(k, gamma, lam), 1)
assert abs(abs(chain_phase) - 0.5) < 1e-10

# Chain lemma for a smooth function F(x) = exp(-1.3 x).
signs = np.array([(-1) ** j for j in range(2 * n)])
left_weight = (signs[:n, None] * chain_v[:n]**2).sum(axis=0)
trace_direct = np.sum(left_weight * np.exp(-1.3 * chain_e**2))
slope, energy = phase_slope(gamma, lam)
trace_formula = np.mean(slope * (1 - np.exp(-1.3 * energy**2)))
assert abs(trace_direct - trace_formula) < 1e-6

# Corner charges, their sign pattern and the neutral remainder.
pattern = np.array([[1, -1], [-1, 1]])
assert np.allclose(quads, corner_formula(gamma, lam, delta) * pattern,
                   atol=1e-6)
edge_cell, bulk_cell = cells[n // 2, 0], cells[n // 2, n // 2]
assert abs(edge_cell) < 1e-5 and abs(bulk_cell) < 1e-5
position = np.arange(n) - (n - 1) / 2
dipole = np.array([position @ cells.sum(axis=1), position @ cells.sum(axis=0)])
assert np.max(np.abs(dipole)) < 1e-8
reverse = quadrants(solve_square(n, gamma, lam, -delta)[2])
assert np.allclose(reverse, -quads, atol=1e-8)
no_break = quadrants(solve_square(n, gamma, lam, 0.0)[2])
assert np.max(np.abs(no_break)) < 1e-6

# Filled bands without the two occupied corner modes.
bands_only = quadrants(cell_charges(vectors, n, half - 2))
assert np.allclose(bands_only, 0.5, atol=0.01)
added = bands_only - quads
assert np.allclose(added, [[0, 1], [1, 0]], atol=1e-6)

# Dependence on the weak term and its limiting slope.
scan = []
for value in (0.1, 0.01, 0.001):
    direct = quadrants(solve_square(n, gamma, lam, value)[2])[0, 0]
    formula = corner_formula(gamma, lam, value)
    assert abs(direct - formula) < 1e-6
    scan.append((value, direct, formula))
pair_root = np.sqrt(energy[:, None]**2 + energy[None, :]**2)
slope_k = (np.mean(slope / energy)
           - 0.5 * np.mean(np.outer(slope, slope) / pair_root))
measured_slope = (0.5 - quads[0, 0]) / delta
assert abs(measured_slope - slope_k) < 1e-3
assert abs(scan[-1][1] - 0.5) < 1e-3

# Small square: hybridised corner modes reduce the charge.
ns = 6
small_e, small_v = solve_chain(ns, gamma, lam)
split = np.min(np.abs(small_e))
split_formula = lam * (1 - ratio**2) * ratio**ns
assert abs(split / split_formula - 1) < 1e-4
small_delta = np.sqrt(2) * split
small_levels, _, small_cells = solve_square(ns, gamma, lam, small_delta)
small_charge = quadrants(small_cells)[0, 0]
small_left = (signs[:ns, None] * small_v[:ns]**2).sum(axis=0)
small_radii = np.sqrt(small_e[:, None]**2 + small_e[None, :]**2
                      + small_delta**2)
small_exact = 0.5 * small_delta * np.sum(
    np.outer(small_left, small_left) / small_radii)
assert abs(small_charge - small_exact) < 1e-8
reduced = 0.5 * small_delta / np.sqrt(small_delta**2 + 2 * split**2)
assert abs(small_charge - reduced) < 2e-3

# Trivial square: the two hoppings exchanged.
trivial_levels, _, trivial_cells = solve_square(n, lam, gamma, delta)
trivial = quadrants(trivial_cells)[0, 0]
trivial_formula = corner_formula(lam, gamma, delta)
assert abs(trivial - trivial_formula) < 1e-8
assert np.min(np.abs(trivial_levels)) > lam - gamma

print(f"cells per side: {n}; sites: {4 * n * n}; electrons: {half}")
print(f"gamma, lam, delta: {gamma}, {lam}, {delta} (units of lam)")
print(f"corner levels: {np.round(levels[half-2:half+2], 6)} lam")
print(f"first edge level in this square: {edge_level:.5f} lam")
print(f"edge band bottom, infinite edge: {edge_bottom:.5f} lam")
print(f"bulk band bottom: {bulk_bottom:.5f} lam")
print(f"largest total Wannier phase: {worst_phase:.1e} cells")
print(f"separate centres, ky=0, coarse mesh: {np.round(centres, 5)} cells")
print(f"control, single chain |phase|: {abs(chain_phase):.5f} cells")
print(f"chain lemma, direct trace: {trace_direct:.7f}")
print(f"chain lemma, k integral: {trace_formula:.7f}")
for name, (a, b) in (("low x, low y", (0, 0)), ("low x, high y", (0, 1)),
                     ("high x, low y", (1, 0)), ("high x, high y", (1, 1))):
    print(f"quadrant charge, {name}: {quads[a, b]:+.6f} e")
print(f"same, low x, low y: {quads[0, 0] * elementary_charge:.4e} C")
print(f"limiting charge e/2: {0.5 * elementary_charge:.4e} C")
print(f"charge of the corner cell alone: {cells[0, 0]:+.6f} e")
print(f"charge of one mid-edge cell (signs alternate): {edge_cell:+.1e} e")
print(f"charge of one central cell (signs alternate): {bulk_cell:+.1e} e")
print(f"largest dipole component: {np.max(np.abs(dipole)):.1e} e cells")
print(f"bands only, low x, low y: {bands_only[0, 0]:+.6f} e")
print(f"bands only, low x, high y: {bands_only[0, 1]:+.6f} e")
print(f"largest quadrant charge, delta=0: {np.max(np.abs(no_break)):.1e} e")
for value, direct, formula in scan:
    print(f"delta={value} lam: direct {direct:.6f} e, formula {formula:.6f} e")
print(f"slope K from k integrals: {slope_k:.5f} per lam")
print(f"slope from the square, delta={delta}: {measured_slope:.5f} per lam")
print(f"small square, cells per side: {ns}")
print(f"small square, chain half-splitting: {split:.5e} lam")
print(f"small square, half-splitting estimate: {split_formula:.5e} lam")
print(f"small square, delta: {small_delta:.5e} lam")
print(f"small square, upper corner level: {small_levels[2*ns*ns]:.5e} lam")
print(f"small square, quadrant charge: {small_charge:.6f} e")
print(f"small square, corner-mode estimate: {reduced:.6f} e")
print(f"trivial square, quadrant charge: {trivial:.3e} e")
print(f"trivial square, formula: {trivial_formula:.3e} e")
print("success")
```

Output:

```
cells per side: 12; sites: 576; electrons: 288
gamma, lam, delta: 0.25, 1.0, 0.01 (units of lam)
corner levels: [-0.01 -0.01  0.01  0.01] lam
first edge level in this square: 0.76197 lam
edge band bottom, infinite edge: 0.75007 lam
bulk band bottom: 1.06071 lam
largest total Wannier phase: 1.5e-16 cells
separate centres, ky=0, coarse mesh: [-0.10666  0.10666] cells
control, single chain |phase|: 0.50000 cells
chain lemma, direct trace: 0.6990918
chain lemma, k integral: 0.6990918
quadrant charge, low x, low y: +0.493126 e
quadrant charge, low x, high y: -0.493126 e
quadrant charge, high x, low y: -0.493126 e
quadrant charge, high x, high y: +0.493126 e
same, low x, low y: 7.9008e-20 C
limiting charge e/2: 8.0109e-20 C
charge of the corner cell alone: +0.433794 e
charge of one mid-edge cell (signs alternate): -3.8e-07 e
charge of one central cell (signs alternate): +3.4e-13 e
largest dipole component: 2.8e-14 e cells
bands only, low x, low y: +0.493126 e
bands only, low x, high y: +0.506874 e
largest quadrant charge, delta=0: 1.3e-09 e
delta=0.1 lam: direct 0.431789 e, formula 0.431789 e
delta=0.01 lam: direct 0.493126 e, formula 0.493126 e
delta=0.001 lam: direct 0.499312 e, formula 0.499313 e
slope K from k integrals: 0.68740 per lam
slope from the square, delta=0.01: 0.68736 per lam
small square, cells per side: 6
small square, chain half-splitting: 2.28882e-04 lam
small square, half-splitting estimate: 2.28882e-04 lam
small square, delta: 3.23688e-04 lam
small square, upper corner level: 4.57764e-04 lam
small square, quadrant charge: 0.352987 e
small square, corner-mode estimate: 0.353553 e
trivial square, quadrant charge: 2.753e-06 e
trivial square, formula: 2.753e-06 e
success
```
